**Hydrogen shell $n$ in weak electric and magnetic fields: $E=E_n+m_1w_1+m_2w_2$**

For a spinless nonrelativistic electron and a fixed proton in Hartree units, shell $n$ splits to first order in static fields $\mathbf F$ and $\mathbf B$ as $m_1w_1+m_2w_2$, with $w_{1,2}=|\mathbf B/2\pm3n\mathbf F/2|$ and $m_1,m_2=-j,\dots,j$, $j=(n-1)/2$. The symbols are the Runge-Lenz vector $\mathbf A=\tfrac12(\mathbf p\times\mathbf L-\mathbf L\times\mathbf p)-\mathbf r/r$, $\mathbf K=n\mathbf A$ and $\mathbf J_{1,2}=(\mathbf L\mp\mathbf K)/2$. The program asserts the operator identities behind the result on plane waves with random complex wave vectors, and asserts that a wrongly ordered $\mathbf A$ is not conserved. With matrices built by quadrature over explicit hydrogen functions for $n=2,3,4$, it asserts $P\mathbf rP=-\tfrac32n^2P\mathbf AP$ on the shell, the two commuting su(2) algebras, the spectrum at random fields and the parallel, crossed and $B=3nF$ cases. It also diagonalizes the full Hamiltonian, diamagnetic term included, in a Sturmian basis and asserts that the linear coefficient equals the formula and that the residual falls fourfold when the fields are halved. For $n=3$, $B=2\times10^{-5}$, $F=3\times10^{-6}$ and an angle of $60^\circ$ it asserts the moments $\langle\mathbf L\rangle$ and $\langle\mathbf r\rangle$ of all nine levels and prints $w_1=20.43$ and $w_2=12.13$ microhartree. The full levels differ from the formula by at most $0.00235$ microhartree, against a gap to $n=4$ of $24306$ and a neglected fine-structure span of $0.66$ microhartree.

## Program and output

```python
# Hydrogen (Hartree units, fixed nucleus, no spin) in static fields F (electric), B (magnetic):
#   H = (p + B x r/2)^2/2 - 1/r + F.r = H0 + B.L/2 + F.r + (B x r)^2/8.
# Result under test: to first order in the fields shell n splits as m1*w1 + m2*w2,
#   w1 = |B/2 + 3nF/2|, w2 = |B/2 - 3nF/2|, m1, m2 = -j..j, j = (n-1)/2.
# Symbols: u = r/|r|, D = r.p, M = (p x L - L x p)/2, A = M - u (Runge-Lenz), K = nA,
#   J1 = (L-K)/2, J2 = (L+K)/2; projected on the shell, r = -(3n/2)K.
# Functions are sums c x^a y^b z^c r^d times exp(k.r - alpha r), stored as dictionaries.
import numpy as np
from collections import defaultdict
from math import comb, factorial
from types import SimpleNamespace
from numpy.polynomial import legendre as leg, polynomial as pol
from scipy.special import roots_laguerre, roots_legendre, eval_genlaguerre, lpmv
from scipy.linalg import eigh
import scipy.constants as sc

rng = np.random.default_rng(7)
CYC = [(0, 1, 2), (1, 2, 0), (2, 0, 1)]

def lin(a, f, b, g):
    out = defaultdict(complex)
    for e, c in f.items():
        out[e] += a * c
    for e, c in g.items():
        out[e] += b * c
    return out

def mul(f, g):
    out = defaultdict(complex)
    for e, c in f.items():
        for h, d in g.items():
            out[tuple(s + t for s, t in zip(e, h))] += c * d
    return out

class Op:
    def __init__(self, act):
        self.act = act
    def __call__(self, f):
        return self.act(f)
    def __add__(self, o):
        return Op(lambda f: lin(1, self(f), 1, o(f)))
    def __sub__(self, o):
        return Op(lambda f: lin(1, self(f), -1, o(f)))
    def __mul__(self, o):
        return Op(lambda f: self(o(f)))
    def __rmul__(self, c):
        return Op(lambda f: lin(c, self(f), 0, {}))

def times(e):
    return Op(lambda f: mul({e: 1.0}, f))
def dot(a, b):
    return a[0] * b[0] + a[1] * b[1] + a[2] * b[2]
def cross(a, b):
    return [a[j] * b[k] - a[k] * b[j] for i, j, k in CYC]
def com(a, b):
    return a * b - b * a

def operators(k, alpha):
    def deriv(i):
        def act(f):
            out = defaultdict(complex)
            for e, c in f.items():
                if e[i]:
                    h = list(e); h[i] -= 1; out[tuple(h)] += c * e[i]
                if e[3]:
                    h = list(e); h[i] += 1; h[3] -= 2; out[tuple(h)] += c * e[3]
                if k[i]:
                    out[e] += c * k[i]
                if alpha:
                    h = list(e); h[i] += 1; h[3] -= 1; out[tuple(h)] -= c * alpha
            return out
        return Op(act)
    o = SimpleNamespace()
    o.one = times((0, 0, 0, 0))
    o.x = [times((1, 0, 0, 0)), times((0, 1, 0, 0)), times((0, 0, 1, 0))]
    o.rp = lambda d: times((0, 0, 0, d))
    o.p = [-1j * deriv(i) for i in range(3)]
    o.L = cross(o.x, o.p)
    o.u = [o.rp(-1) * s for s in o.x]
    o.p2 = dot(o.p, o.p)
    o.H = 0.5 * o.p2 - o.rp(-1)
    o.D = dot(o.x, o.p)
    o.pL, o.Lp = cross(o.p, o.L), cross(o.L, o.p)
    o.M = [0.5 * (a - b) for a, b in zip(o.pL, o.Lp)]
    o.A = [a - b for a, b in zip(o.M, o.u)]
    return o

class Grid:
    def __init__(self, X, Y, Z):
        self.c = (X, Y, Z, np.sqrt(X**2 + Y**2 + Z**2)); self.memo = {}
    def __call__(self, f):
        v = np.zeros(self.c[0].shape, complex)
        for e, c in f.items():
            if e not in self.memo:
                self.memo[e] = (self.c[0]**e[0] * self.c[1]**e[1]
                                * self.c[2]**e[2] * self.c[3]**float(e[3]))
            v += c * self.memo[e]
        return v

# ---- operator identities, tested on plane waves exp(k.r) with random complex k
pts = Grid(*(rng.uniform(0.4, 1.2, (3, 12)) * rng.choice([-1, 1], (3, 12))))
ONE = {(0, 0, 0, 0): 1.0}
def mismatch(a, b):
    va, vb = pts(a(ONE)), pts(b(ONE))
    return np.max(abs(va - vb)) / (1 + np.max(abs(va)))
worst = 0.0
for trial in range(2):
    o = operators([complex(*rng.normal(size=2)) for _ in range(3)], 0.0)
    x, p, L, u, M, A, H, D, p2 = o.x, o.p, o.L, o.u, o.M, o.A, o.H, o.D, o.p2
    L21 = dot(L, L) + o.one
    g = [o.rp(-3) * s for s in x]
    gL, Lg = cross(g, L), cross(L, g)
    b = [float(t) for t in rng.normal(size=3)]
    Bop = [t * o.one for t in b]
    Bxr = cross(Bop, x)
    kin = [p[i] + 0.5 * Bxr[i] for i in range(3)]
    pairs = [(0.5 * dot(kin, kin), 0.5 * p2 + 0.5 * dot(Bop, L) + 0.125 * dot(Bxr, Bxr)),
             (1j * com(H, D), p2 - o.rp(-1)),
             (dot(L, M), dot(L, u)), (dot(M, L), dot(u, L)),
             (dot(M, M), p2 * L21), (dot(M, u) + dot(u, M), 2 * (o.rp(-1) * L21)),
             (dot(A, A), o.one + 2 * (H * L21))]
    for i, j, k in CYC:
        O = (1 / 3) * (x[i] * D) - (2 / 3) * (o.rp(2) * p[i]) - (2j / 3) * x[i]
        pairs += [(1j * com(H, x[i]), p[i]), (1j * com(H, p[i]), -1 * g[i]),
                  (o.pL[i] + o.Lp[i], 2j * p[i]),
                  (A[i], x[i] * p2 - D * p[i] + 1j * p[i] - u[i]),
                  (1j * com(H, M[i]), -0.5 * (gL[i] - Lg[i])),
                  (1j * com(H, u[i]), -0.5 * (gL[i] - Lg[i])),
                  (H * A[i], A[i] * H), (L[i] * A[i], A[i] * L[i]),
                  (com(L[i], A[j]), 1j * A[k]), (com(L[j], A[i]), -1j * A[k]),
                  (com(M[i], M[j]), -1j * (p2 * L[k])),
                  (com(M[i], u[j]) + com(u[i], M[j]), -2j * (o.rp(-1) * L[k])),
                  (com(A[i], A[j]), -2j * (H * L[k])),
                  (1j * com(H, x[i] * D), D * p[i] - 1j * p[i] + x[i] * p2 - u[i]),
                  (1j * com(H, o.rp(2) * p[i]), 2 * (D * p[i]) - 3j * p[i] - u[i]),
                  (A[i], (4 / 3) * (x[i] * H) + 1j * com(H, O))]
    for a, c in pairs:
        err = mismatch(a, c); worst = max(worst, err)
        assert err < 1e-9
    bad = o.pL[0] - u[0]          # wrongly ordered vector must not be conserved
    assert mismatch(H * bad, bad * H) > 1e-3

# ---- shell matrices from explicit hydrogen functions and quadrature
def shell(n):
    o = operators([0, 0, 0], 1.0 / n)
    rho, wr = roots_laguerre(20); t, wt = roots_legendre(12)
    ph = 2 * np.pi * np.arange(16) / 16
    R, T, P = np.meshgrid(n * rho / 2, t, ph, indexing='ij')
    W = (((n / 2)**3 * rho**2 * wr)[:, None, None] * wt[None, :, None]
         * np.full(16, 2 * np.pi / 16)).ravel()
    S = np.sqrt(1 - T**2)
    grid = Grid((R * S * np.cos(P)).ravel(), (R * S * np.sin(P)).ravel(), (R * T).ravel())
    states = []
    for l in range(n):
        kk = n - l - 1
        rad = {(0, 0, 0, i): (-2 / n)**i * comb(kk + 2 * l + 1, kk - i) / factorial(i)
               for i in range(kk + 1)}
        for m in range(-l, l + 1):
            cf = pol.polyder(leg.leg2poly([0] * l + [1]), abs(m))
            f = {(0, 0, q, l - abs(m) - q): float(c) for q, c in enumerate(cf) if c != 0}
            for _ in range(abs(m)):
                f = mul(f, {(1, 0, 0, 0): 1.0, (0, 1, 0, 0): 1j if m > 0 else -1j})
            f = mul(f, rad)
            states.append(lin(1 / np.sqrt(np.sum(W * abs(grid(f))**2)), f, 0, {}))
    bra = np.array([grid(f) for f in states]).conj() * W
    mat = lambda op: bra @ np.array([grid(op(f)) for f in states]).T
    vec = lambda v: np.array([mat(c) for c in v])
    return SimpleNamespace(S=mat(o.one), H=mat(o.H), r=vec(o.x), p=vec(o.p), u=vec(o.u),
                           L=vec(o.L), A=vec(o.A), perp=mat(o.x[0] * o.x[0] + o.x[1] * o.x[1]))

def wvec(n, B, F):
    return B / 2 + 1.5 * n * F, B / 2 - 1.5 * n * F
def formula(n, B, F):
    w1, w2 = (np.linalg.norm(v) for v in wvec(n, B, F))
    ms = np.arange(n) - (n - 1) / 2
    return sorted((a * w1 + c * w2, a, c) for a in ms for c in ms)
def shifts(n, B, F):
    return np.array([s[0] for s in formula(n, B, F)])
def vmat(s, B, F):
    return np.tensordot(B / 2, s.L, 1) + np.tensordot(F, s.r, 1)
def multiplicities(ev):
    return [len(c) for c in np.split(ev, np.where(np.diff(ev) > 1e-7)[0] + 1)]
close = lambda a, b: np.max(abs(a - b)) < 1e-9
ez, ex = np.array([0, 0, 1.0]), np.array([1.0, 0, 0])
SH = {n: shell(n) for n in (2, 3, 4)}
for n, s in SH.items():
    I = np.eye(n * n)
    assert close(s.S, I) and close(s.H, -I / (2 * n * n))
    assert close(s.p, 0) and close(s.u, -s.A) and close(s.r, -1.5 * n * n * s.A)
    J1, J2 = (s.L - n * s.A) / 2, (s.L + n * s.A) / 2
    for J in (J1, J2):
        assert close(sum(c @ c for c in J), (n * n - 1) / 4 * I)
        for i, j, k in CYC:
            assert close(J[i] @ J[j] - J[j] @ J[i], 1j * J[k])
    assert all(close(a @ c, c @ a) for a in J1 for c in J2)
    for trial in range(5):
        B, F = rng.normal(size=3), rng.normal(size=3) / n
        assert close(np.linalg.eigvalsh(vmat(s, B, F)), shifts(n, B, F))
    ms = np.arange(n) - (n - 1) / 2
    par = sorted(0.5 * (a + c) + 1.5 * n * 0.037 * (a - c) for a in ms for c in ms)
    assert close(np.linalg.eigvalsh(vmat(s, ez, 0.037 * ez)), np.array(par))
    ev = np.linalg.eigvalsh(vmat(s, ez, 0.2 * ex))
    assert multiplicities(ev) == [n - abs(k) for k in range(1 - n, n)]
    assert abs(ev[-1] - (n - 1) * 0.5 * np.sqrt(1 + 9 * n * n * 0.04)) < 1e-9
    assert multiplicities(np.linalg.eigvalsh(vmat(s, ez, ez / (3 * n)))) == [n] * n

# ---- full Hamiltonian (B along z, F in xz plane) in a Sturmian basis with exponent 1/n
def full_shifts(n, B, F, lmax, nr):
    rho, wr = roots_laguerre(40); r = n * rho / 2
    t, wt = roots_legendre(24)
    U = []
    for l in range(lmax + 1):
        a = np.array([rho**(l + 1) * eval_genlaguerre(k, 2 * l + 1, rho) for k in range(nr)]) * np.sqrt(wr)
        U.append(a / np.linalg.norm(a, axis=1)[:, None])
    lm = [(l, m) for l in range(lmax + 1) for m in range(-l, l + 1)]
    T = [lpmv(abs(m), l, t) * np.sqrt(wt) for l, m in lm]
    T = [a / np.linalg.norm(a) for a in T]
    Hm = np.zeros((len(lm) * nr,) * 2); Sm = np.zeros_like(Hm)
    for a, (l, m) in enumerate(lm):
        for c, (l2, m2) in enumerate(lm):
            blk = np.s_[a * nr:(a + 1) * nr, c * nr:(c + 1) * nr]
            if m == m2 and abs(l - l2) <= 2:
                Hm[blk] += F[2] * np.sum(T[a] * T[c] * t) * ((U[l] * r) @ U[l2].T)
                Hm[blk] += B[2]**2 / 8 * np.sum(T[a] * T[c] * (1 - t * t)) * ((U[l] * r**2) @ U[l2].T)
            if abs(m - m2) == 1 and abs(l - l2) == 1:
                Hm[blk] += F[0] * 0.5 * np.sum(T[a] * T[c] * np.sqrt(1 - t * t)) * ((U[l] * r) @ U[l2].T)
            if a == c:    # H0 - E_n on a Sturmian of index N is (N/n - 1)/r
                Sm[blk] = U[l] @ U[l].T
                Hm[blk] += ((U[l] / r) @ U[l].T) * ((np.arange(nr) + l + 1) / n - 1)
                Hm[blk] += 0.5 * B[2] * m * Sm[blk]
    ev = eigh((Hm + Hm.T) / 2, Sm, eigvals_only=True)
    assert abs(ev[0] - 0.5 / n**2 + 0.5) < 1e-3      # ground state present in the basis
    sel = ev[abs(ev) < 1e-3]
    assert len(sel) == n * n
    return sel

Bmag, Fmag, theta = 2e-5, 3e-6, np.radians(60)
B0, F0 = Bmag * ez, Fmag * (np.sin(theta) * ex + np.cos(theta) * ez)
ratios = {}
for n, scale in ((2, 1.0), (3, 1.0), (4, 0.25)):
    B, F = scale * B0, scale * F0
    e1, eh = full_shifts(n, B, F, n + 1, 12), full_shifts(n, B / 2, F / 2, n + 1, 12)
    f1 = shifts(n, B, F)
    assert np.max(abs(4 * eh - e1 - f1)) < 5e-6 * np.linalg.norm(wvec(n, B, F)[0])
    ratios[n] = np.linalg.norm(e1 - f1) / np.linalg.norm(eh - f1 / 2)
    assert abs(ratios[n] - 4) < 0.05

# ---- worked example, n = 3
n = 3; s = SH[n]
full = full_shifts(n, B0, F0, n + 1, 12)
assert np.max(abs(full - full_shifts(n, B0, F0, n + 2, 15))) < 2e-12
v1, v2 = wvec(n, B0, F0); w1, w2 = np.linalg.norm(v1), np.linalg.norm(v2)
mean, diff = (Bmag**2 + 9 * n * n * Fmag**2) / 4, 1.5 * n * Bmag * Fmag * np.cos(theta)
assert abs(w1**2 - mean - diff) < 1e-22 and abs(w2**2 - mean + diff) < 1e-22
ev, vecs = np.linalg.eigh(1e6 * vmat(s, B0, F0))
lev = formula(n, B0, F0)
for q, (e, m1, m2) in enumerate(lev):
    c = vecs[:, q]
    Lm = np.array([(c.conj() @ a @ c).real for a in s.L])
    rm = np.array([(c.conj() @ a @ c).real for a in s.r])
    assert abs(ev[q] - 1e6 * e) < 1e-8
    assert close(Lm, m1 * v1 / w1 + m2 * v2 / w2)
    assert close(rm, 1.5 * n * (m1 * v1 / w1 - m2 * v2 / w2))
a0 = sc.physical_constants['Bohr radius'][0]; Eh = sc.physical_constants['Hartree energy'][0]
ghz = Eh / sc.h / 1e9
print(f"largest relative mismatch of operator identities: {worst:.1e}")
print(f"n=2: <2s|z|2p0> = {SH[2].r[2][0, 2].real:.6f} bohr, <2s|A_z|2p0> = {SH[2].A[2][0, 2].real:.6f}")
print("residual ratio on halving fields: " + ", ".join(f"n={k}: {v:.4f}" for k, v in ratios.items()))
print(f"example: n = {n}, j = {(n - 1) / 2:.0f}, E_n = {-0.5 / n**2:.8f} hartree, angle = {np.degrees(theta):.0f} deg")
print(f"B = {Bmag:.1e} au = {Bmag * sc.hbar / (sc.e * a0**2):.4f} T")
print(f"F = {Fmag:.1e} au = {Fmag * Eh / (sc.e * a0) / 1e5:.4f} kV/cm")
print(f"B/2 = {1e6 * Bmag / 2:.4f} microhartree, 3nF/2 = {1e6 * 1.5 * n * Fmag:.4f} microhartree")
print(f"3nF/2 (x,z) = ({1e6 * 1.5 * n * F0[0]:.4f}, {1e6 * 1.5 * n * F0[2]:.4f}) microhartree")
print(f"vector w1 (x,z) = ({1e6 * v1[0]:.4f}, {1e6 * v1[2]:.4f}) microhartree")
print(f"vector w2 (x,z) = ({1e6 * v2[0]:.4f}, {1e6 * v2[2]:.4f}) microhartree")
print(f"(B^2+9n^2F^2)/4 = {1e12 * mean:.4f}, (3n/2)BF cos = {1e12 * diff:.4f} microhartree^2")
print(f"w1^2 = {1e12 * w1**2:.4f}, w2^2 = {1e12 * w2**2:.4f} microhartree^2")
print(f"w1 = {1e6 * w1:.4f} microhartree = {w1 * ghz:.2f} GHz")
print(f"w2 = {1e6 * w2:.4f} microhartree = {w2 * ghz:.2f} GHz")
print(f"tilt from B towards +x: w1 {np.degrees(np.arctan2(v1[0], v1[2])):.2f} deg, w2 {np.degrees(np.arctan2(v2[0], v2[2])):.2f} deg")
print("m1 m2  formula  shell matrix  full H  full-formula (microhartree)")
for q, (e, m1, m2) in enumerate(lev):
    print(f"{m1:+.0f} {m2:+.0f} {1e6 * e:9.4f} {round(ev[q], 4) + 0.0:9.4f} {1e6 * full[q]:9.4f} {1e6 * (full[q] - e):9.5f}")
print(f"total first-order width = {1e6 * (lev[-1][0] - lev[0][0]):.4f} microhartree = {(lev[-1][0] - lev[0][0]) * ghz:.2f} GHz")
print(f"top level <L> (x,z) = ({Lm[0]:.4f}, {Lm[2]:.4f}) hbar")
print(f"top level <r> (x,z) = ({rm[0]:.4f}, {rm[2]:.4f}) bohr")
evc = np.linalg.eigvalsh(1e6 * vmat(s, B0, Fmag * ex))
print(f"crossed fields: w = {evc[-1] / (n - 1):.4f} microhartree, multiplicities {multiplicities(evc)}")
print(f"largest |full - formula| = {1e6 * np.max(abs(full - shifts(n, B0, F0))):.5f} microhartree")
print(f"gap to n=4 = {1e6 * (0.5 / n**2 - 0.5 / (n + 1)**2):.1f} microhartree")
print(f"largest diamagnetic shift in shell = {1e6 * Bmag**2 / 8 * np.linalg.eigvalsh(s.perp)[-1]:.5f} microhartree")
print(f"fine-structure span (scale only) = {1e6 * sc.alpha**2 * (1 - 1 / n) / (2 * n**3):.3f} microhartree")
print("success")
```

Printed output:

```
largest relative mismatch of operator identities: 1.1e-15
n=2: <2s|z|2p0> = -3.000000 bohr, <2s|A_z|2p0> = 0.500000
residual ratio on halving fields: n=2: 4.0000, n=3: 4.0000, n=4: 4.0000
example: n = 3, j = 1, E_n = -0.05555556 hartree, angle = 60 deg
B = 2.0e-05 au = 4.7010 T
F = 3.0e-06 au = 15.4266 kV/cm
B/2 = 10.0000 microhartree, 3nF/2 = 13.5000 microhartree
3nF/2 (x,z) = (11.6913, 6.7500) microhartree
vector w1 (x,z) = (11.6913, 16.7500) microhartree
vector w2 (x,z) = (-11.6913, 3.2500) microhartree
(B^2+9n^2F^2)/4 = 282.2500, (3n/2)BF cos = 135.0000 microhartree^2
w1^2 = 417.2500, w2^2 = 147.2500 microhartree^2
w1 = 20.4267 microhartree = 134.40 GHz
w2 = 12.1347 microhartree = 79.84 GHz
tilt from B towards +x: w1 34.91 deg, w2 -74.46 deg
m1 m2  formula  shell matrix  full H  full-formula (microhartree)
-1 -1  -32.5614  -32.5614  -32.5630  -0.00169
-1 +0  -20.4267  -20.4267  -20.4290  -0.00235
+0 -1  -12.1347  -12.1347  -12.1365  -0.00181
-1 +1   -8.2920   -8.2920   -8.2941  -0.00205
+0 +0    0.0000    0.0000   -0.0023  -0.00229
+1 -1    8.2920    8.2920    8.2900  -0.00205
+0 +1   12.1347   12.1347   12.1329  -0.00181
+1 +0   20.4267   20.4267   20.4244  -0.00235
+1 +1   32.5614   32.5614   32.5597  -0.00168
total first-order width = 65.1227 microhartree = 428.49 GHz
top level <L> (x,z) = (-0.3911, 1.0878) hbar
top level <r> (x,z) = (6.9112, 2.4848) bohr
crossed fields: w = 16.8003 microhartree, multiplicities [1, 2, 3, 2, 1]
largest |full - formula| = 0.00235 microhartree
gap to n=4 = 24305.6 microhartree
largest diamagnetic shift in shell = 0.00783 microhartree
fine-structure span (scale only) = 0.657 microhartree
success
```
